# Plane-wave cutoff and basis size for a 1s core state: a program that tests the result

```python
# Plane-wave cutoff for a 1s core state (Hartree atomic units).
# H = p^2/2 - Z/r, exact E = -Z^2/2; basis |G| <= Gc, Ecut = Gc^2/2, x = Gc/Z.
# Under test: delta = (E(Gc)-E)/|E| depends on x only and equals
#   32/(3 pi x^3) [1 - 3/(pi x) + O(x^-2)], so Ecut ~ Z^2 and the number of
#   plane waves N = Omega Gc^3/(6 pi^2) ~ Z^3 at fixed delta; Ecut ~ Z^(10/3) at
#   fixed absolute error.  For any s orbital the kinetic energy above Gc is, to leading order in 1/Gc,
#   TQ = 16 Z^2 psi(0)^2/(3 Gc^3); s = pi psi_1s(0)^2/Z^3 is the screening factor.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import sici
from scipy.fft import fftn, ifftn, next_fast_len
from scipy.sparse.linalg import LinearOperator, eigsh
from pyscf import gto, scf

pi = np.pi
HA_EV = sc.physical_constants['Hartree energy in eV'][0]
BOHR_A = sc.physical_constants['Bohr radius'][0] * 1e10
phi = lambda p, Z: 2 * np.sqrt(2) / pi * Z**2.5 / (p * p + Z * Z)**2
lead = lambda x: 32 / (3 * pi * x**3)
two_term = lambda x: lead(x) * (1 - 3 / (pi * x))

def tail(power, Z, G):  # integral of p^power |phi|^2 over |p| > G, with p = G/u
    f = lambda u: 4 * pi * (G / u)**(2 + power) * phi(G / u, Z)**2 * G / u**2
    return quad(f, 1e-9, 1, epsabs=0, epsrel=1e-10)[0]

# Fourier transform, tails and the logarithmic integral by quadrature
for Z, p in [(1, 0.7), (2, 5.0), (14, 60.0)]:
    v = quad(lambda r: r * np.sqrt(Z**3 / pi) * np.exp(-Z * r), 0, 40 / Z,
             weight='sin', wvar=p, epsabs=1e-13)[0]
    assert abs(4 * pi * v / p / (2 * pi)**1.5 / phi(p, Z) - 1) < 1e-7
xt = 50.0  # neglected terms are of relative size ~3/x^2
assert abs(tail(0, 14, 14 * xt) / (32 / (5 * pi * xt**5)) - 1) < 2e-3
assert abs(tail(2, 14, 14 * xt) / 2 / (16 * 196 / (3 * pi * xt**3)) - 1) < 2e-3
I_log = 0.5 * float(mp.quad(lambda t: t * mp.log((1 + t) / (1 - t)), [0, 1]))
assert abs(I_log - 0.5) < 1e-9
print(f"log integral I = {I_log:.6f} (dimensionless)")

def radial(Z, G, R0):  # Hamiltonian in sqrt(2/R) sin(n pi r/R), Gc = (N+1/2) pi/R
    N = int(round(G * R0 / pi - 0.5))
    R = (N + 0.5) * pi / G
    z = pi * np.arange(1, 2 * N + 1)
    cin = np.concatenate(([0.0], np.euler_gamma + np.log(z) - sici(z)[1]))
    n = np.arange(1, N + 1)
    H = -Z / R * (cin[n[:, None] + n] - cin[abs(n[:, None] - n)])
    k = n * pi / R
    H[n - 1, n - 1] += k * k / 2
    return H, k, R

def delta(Z, G, R0=16.0):
    e = eigh(radial(Z, G, R0)[0], eigvals_only=True, subset_by_index=[0, 0])[0]
    return (e + Z * Z / 2) / (Z * Z / 2)

H, k, R = radial(3, 4.0, 10.0)
ref = -3 * 2 / R * quad(lambda r: np.sin(k[1] * r) * np.sin(k[6] * r) / r, 0, R, limit=200)[0]
assert abs(H[1, 6] - ref) < 1e-8

# 1/x coefficient of the asymptotic law, given the leading one, and the order of the relaxation
second, relax = {}, {}
for x in (40.0, 80.0):
    d = delta(1, x, 20.0)
    second[x] = (d / lead(x) - 1) * x
    H, k, R = radial(1, x, 20.0)
    c = k / (k * k + 1)**2
    relax[x] = c @ H @ c / (c @ c) + 0.5 - d / 2
extrap = 2 * second[80.0] - second[40.0]
assert abs(extrap + 3 / pi) < 0.01
order = np.log2(relax[40.0] / relax[80.0])
assert relax[80.0] > 0 and 4.5 < order < 5.5
print(f"leading coefficient 32/(3 pi) = {32/(3*pi):.4f}")
print(f"1/x coefficient: diagonalization {extrap:.4f}, -3/pi = {-3/pi:.4f}")
print(f"relaxation falls as x^-n, n = {order:.2f}")
for x in (5.0, 10.0, 20.0):
    print(f"x = {x:.0f}: delta diag {delta(1, x, 20.0):.4e}, lead {lead(x):.4e}, two-term {two_term(x):.4e}")

# genuine periodic plane waves in a cube, Coulomb potential cut at L/2
def cubic(Z, L, G):
    m = int(G * L / (2 * pi))
    n = next_fast_len(4 * m + 1)
    g = np.fft.fftfreq(n, 1 / n) * 2 * pi / L
    g2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
    safe = np.where(g2 > 0, g2, 1.0)
    vg = -4 * pi * Z * (1 - np.cos(np.sqrt(g2) * L / 2)) / safe / L**3
    vg[0, 0, 0] = -2 * pi * Z * (L / 2)**2 / L**3
    vr = ifftn(vg).real * n**3
    mask = g2 <= G * G
    kin, N = g2[mask] / 2, int(mask.sum())
    def apply(c):
        c = np.ravel(c)
        w = np.zeros(g2.shape)
        w[mask] = c
        return kin * c + fftn(vr * ifftn(w)).real[mask]
    e = eigsh(LinearOperator((N, N), matvec=apply, dtype=float), k=1, which='SA',
              v0=phi(np.sqrt(2 * kin), Z), tol=1e-9)[0][0]
    return (e + Z * Z / 2) / (Z * Z / 2), N

for Z, L in [(1, 16.0), (2, 10.0)]:
    d3, N = cubic(Z, L, 4.0 * Z)
    x_eff = (6 * pi**2 * N / L**3)**(1 / 3) / Z  # removes most shell noise
    dr = delta(1, x_eff, 30.0)
    assert abs(d3 / dr - 1) < 0.03
    print(f"3D Z={Z} L={L:.0f} bohr N={N} x_eff={x_eff:.3f}: delta {d3:.5f}, radial {dr:.5f}")

# silicon cell and explicit counting of fcc reciprocal vectors
a_A = 5.4
a = a_A / BOHR_A
vol = a**3 / 4
def count(G):
    M2 = (G * a / (2 * pi))**2
    M, total = int(np.sqrt(M2)), 0
    kk = np.arange(-M, M + 1)
    for h in range(-M, M + 1):
        rest = M2 - h * h - kk[(kk - h) % 2 == 0]**2
        lm = np.sqrt(rest[rest >= 0]).astype(np.int64)
        total += int((2 * ((lm + 1) // 2) if h % 2 else 2 * (lm // 2) + 1).sum())
    return total
n_formula = lambda G: vol * G**3 / (6 * pi**2)
print(f"Si lattice constant (rough input) {a_A} A = {a:.2f} bohr; primitive volume {vol:.1f} bohr^3")

target = 1e-3
x_lead = (32 / (3 * pi * target))**(1 / 3)
x_two = brentq(lambda x: two_term(x) - target, 5, 50)
print(f"target delta = {target:.0e}: x lead {x_lead:.3f}, x two-term {x_two:.3f}")
Zs, Gs, Ns = [1, 2, 6, 14], [], []
for Z in Zs:  # same physical radius for every Z
    G = Z * brentq(lambda x: np.log(delta(Z, Z * x) / target), 13, 16, xtol=1e-5)
    Gs.append(G); Ns.append(count(G))
    assert abs(G / Z / x_two - 1) < 0.01 and abs(Ns[-1] / n_formula(G) - 1) < 0.015
    print(f"Z={Z}: x={G/Z:.3f}, Gc={G:.2f} 1/bohr, Ecut={G*G/2:.5g} Ha, N counted {Ns[-1]:.4g}, formula {n_formula(G):.4g}")
e2 = np.polyfit(np.log(Zs), np.log(np.array(Gs)**2 / 2), 1)[0]
e3 = np.polyfit(np.log(Zs), np.log(Ns), 1)[0]
assert abs(e2 - 2) < 1e-3 and abs(e3 - 3) < 0.01
print(f"fitted exponents: Ecut ~ Z^{e2:.4f}, N ~ Z^{e3:.3f}")

dE, Gabs = 1e-3, {}
for Z in (7, 14):
    g0 = (16 * Z**5 / (3 * pi * dE))**(1 / 3)
    Gabs[Z] = brentq(lambda G: np.log(delta(Z, G, 20 / Z) * Z * Z / 2 / dE), 0.95 * g0, g0, xtol=1e-3)
    assert abs(Gabs[Z] / g0 - 1) < 0.012
eabs = 2 * np.log2(Gabs[14] / Gabs[7])
assert abs(eabs - 10 / 3) < 0.02
print(f"fixed error {dE*1e3:.0f} mHa: Gc(7)={Gabs[7]:.1f}, Gc(14)={Gabs[14]:.1f} 1/bohr (lead {g0:.1f}), Ecut ~ Z^{eabs:.3f}")

E_ps = 10.0
N_ps = count(np.sqrt(2 * E_ps))
print(f"pseudopotential cutoff (rough input) {E_ps:.0f} Ha: N = {N_ps}")
print(f"hydrogenic |E| Z=14: {14**2/2:.1f} Ha; error at target {target*98*1e3:.1f} mHa = {target*98*HA_EV:.2f} eV")
for name, G in [("delta=1e-3", Gs[-1]), ("dE=1 mHa", Gabs[14])]:
    N = count(G)
    assert abs(N / n_formula(G) - 1) < 1e-3
    nfft = 4 * int(G * a / np.sqrt(2) / (2 * pi)) + 1
    print(f"Si {name}: x={G/14:.2f}, Ecut={G*G/2:.4g} Ha = {G*G/2*HA_EV:.4g} eV, N={N:.4g}, N/N_ps={N/N_ps:.3g}")
    print(f"  storage 2 atoms {N*14*16/1e9:.4g} GB, 64 atoms {N*14*16*32**2/1e12:.4g} TB; FFT {nfft}^3 = {nfft**3:.3g} points")
assert 3e4 < Ns[-1] / N_ps < 3e5

# restricted Hartree-Fock, even-tempered Gaussians
scf.hf.MUTE_CHKFILE = True
gl_t, gl_w = np.polynomial.legendre.leggauss(500)
def rhf(sym, Z, charge, n_s, G):
    bas = [[0, [0.05 * 2.0**i, 1.0]] for i in range(32)]
    if Z > 2:
        bas += [[1, [0.2 * 2.0**i, 1.0]] for i in range(14)]
    mol = gto.M(atom=f"{sym} 0 0 0", basis={sym: bas}, charge=charge, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-8, 1e-4, 100
    e = mf.kernel()
    assert mf.converged
    T, S = mol.intor('int1e_kin'), mol.intor('int1e_ovlp')
    assert abs(np.sum(mf.make_rdm1() * T) / e + 1) < 1e-4  # virial theorem
    sh = [i for i in range(mol.nbas) if mol.bas_angular(i) == 0]
    idx = mol.ao_loc_nr()[sh]
    al = np.array([mol.bas_exp(i)[0] for i in sh])
    def kin(c, lo, hi):
        h = np.log(hi / lo) / 2
        p = lo * np.exp(h * (gl_t + 1))
        f = np.exp(-p[:, None]**2 / (4 * al)) @ (c * (2 * al / pi)**0.75 / (2 * al)**1.5)
        return h * np.sum(gl_w * 2 * pi * p**5 * f * f)
    rho, tq = [], []
    for j in np.where(mf.mo_occ > 0)[0]:
        c = mf.mo_coeff[idx, j]
        if c @ S[np.ix_(idx, idx)] @ c > 0.5:
            assert abs(kin(c, 1e-3, 1e6) / (c @ T[np.ix_(idx, idx)] @ c) - 1) < 1e-6
            rho.append((c @ (2 * al / pi)**0.75)**2)
            tq.append(kin(c, G, 1e6))
    assert len(rho) == n_s
    s = pi * rho[0] / Z**3
    assert abs(tq[0] / (s * tail(2, Z, G) / 2) - 1) < 0.02
    cusp = 16 * Z * Z * 2 * sum(rho) / (3 * G**3)
    assert abs(2 * sum(tq) / cusp - 1) < 0.03
    print(f"RHF {sym} charge {charge}: E={e:.4f} Ha, s={s:.4f}, s^(1/3)={s**(1/3):.4f}, rho(0)={2*sum(rho):.2f} 1/bohr^3")
    print(f"  Gc={G:.2f} 1/bohr: TQ 1s {tq[0]*1e3:.3f} mHa, all s electrons {2e3*sum(tq):.3f} mHa, cusp law {cusp*1e3:.3f} mHa")
    return s, 2 * sum(tq), cusp

sHe = rhf('He', 2, 0, 1, Gs[1])[0]
s4, t4, c4 = rhf('Si', 14, 4, 2, Gs[-1])
s2, t2, c2 = rhf('Si', 14, 2, 3, Gs[-1])
assert sHe < s4 < 1 and s4**(1 / 3) > 0.95
assert abs((t2 - t4) / (c2 - c4) - 1) < 0.05 and abs(t2 - t4) < 0.02 * t4
print(f"Si2+ minus Si4+: TQ difference {(t2-t4)*1e3:.3f} mHa, cusp law {(c2-c4)*1e3:.3f} mHa, fraction {(t2-t4)/t4:.4f}")
print("all assertions hold")
```

Output:

```
log integral I = 0.500000 (dimensionless)
leading coefficient 32/(3 pi) = 3.3953
1/x coefficient: diagonalization -0.9542, -3/pi = -0.9549
relaxation falls as x^-n, n = 5.10
x = 5: delta diag 1.9735e-02, lead 2.7162e-02, two-term 2.1975e-02
x = 10: delta diag 2.9867e-03, lead 3.3953e-03, two-term 3.0711e-03
x = 20: delta diag 4.0141e-04, lead 4.2441e-04, two-term 4.0415e-04
3D Z=1 L=16 bohr N=4385 x_eff=3.987: delta 0.03470, radial 0.03469
3D Z=2 L=10 bohr N=8709 x_eff=4.010: delta 0.03424, radial 0.03423
Si lattice constant (rough input) 5.4 A = 10.20 bohr; primitive volume 265.7 bohr^3
target delta = 1e-03: x lead 15.030, x two-term 14.697
Z=1: x=14.633, Gc=14.63 1/bohr, Ecut=107.06 Ha, N counted 1.416e+04, formula 1.406e+04
Z=2: x=14.633, Gc=29.27 1/bohr, Ecut=428.25 Ha, N counted 1.126e+05, formula 1.124e+05
Z=6: x=14.633, Gc=87.80 1/bohr, Ecut=3854.3 Ha, N counted 3.037e+06, formula 3.036e+06
Z=14: x=14.633, Gc=204.86 1/bohr, Ecut=20985 Ha, N counted 3.857e+07, formula 3.857e+07
fitted exponents: Ecut ~ Z^2.0000, N ~ Z^2.997
fixed error 1 mHa: Gc(7)=303.2, Gc(14)=965.5 1/bohr (lead 970.1), Ecut ~ Z^3.342
pseudopotential cutoff (rough input) 10 Ha: N = 411
hydrogenic |E| Z=14: 98.0 Ha; error at target 98.0 mHa = 2.67 eV
Si delta=1e-3: x=14.63, Ecut=2.098e+04 Ha = 5.71e+05 eV, N=3.857e+07, N/N_ps=9.39e+04
  storage 2 atoms 8.641 GB, 64 atoms 8.848 TB; FFT 941^3 = 8.33e+08 points
Si dE=1 mHa: x=68.96, Ecut=4.661e+05 Ha = 1.268e+07 eV, N=4.037e+09, N/N_ps=9.82e+06
  storage 2 atoms 904.3 GB, 64 atoms 926 TB; FFT 4433^3 = 8.71e+10 points
RHF He charge 0: E=-2.8617 Ha, s=0.7060, s^(1/3)=0.8904, rho(0)=3.60 1/bohr^3
  Gc=29.27 1/bohr: TQ 1s 1.510 mHa, all s electrons 3.019 mHa, cusp law 3.060 mHa
RHF Si charge 4: E=-285.1809 Ha, s=0.9392, s^(1/3)=0.9793, rho(0)=1757.27 1/bohr^3
  Gc=204.86 1/bohr: TQ 1s 98.654 mHa, all s electrons 211.399 mHa, cusp law 213.648 mHa
RHF Si charge 2: E=-287.9959 Ha, s=0.9392, s^(1/3)=0.9793, rho(0)=1766.93 1/bohr^3
  Gc=204.86 1/bohr: TQ 1s 98.651 mHa, all s electrons 212.565 mHa, cusp law 214.822 mHa
Si2+ minus Si4+: TQ difference 1.167 mHa, cusp law 1.174 mHa, fraction 0.0055
all assertions hold
```
